# Polarization and inverse susceptibility at a Landau tricritical point: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
Result under test: for the Landau energy density
    F = a (T-Tc) P^2/2 + b P^4/4 + c P^6/6 + d P^8/8 - E P
at a tricritical point (b = d = 0), P = (a (Tc-T)/c)^(1/4) below Tc, and the
isothermal inverse susceptibility dE/dP has slopes a above and -4a below Tc.
P: polarization (uC/cm2), E: field (MV/cm), T: temperature (K).
Then F is in J/cm3, and 1 J/cm3 equals 1 MPa.
R denotes (1/chi at Tc-t) / (1/chi at Tc+t); for straight lines meeting at
zero the ratio of the temperature slopes is -R.
The second part sizes effects that the ideal model neglects.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

# Rough typical inputs, regime of lead zirconate titanate
Tc = 650.0            # K
curie = 2.0e5         # K
P_ref = 30.0          # uC/cm2, at t_ref below Tc
t_ref = 50.0          # K
t_ex = 10.0           # K, distance from Tc in the example
SI_STIFF = 1e10       # V m/C per (MV/cm)/(uC/cm2)
a = 1 / (const.epsilon_0 * curie) / SI_STIFF
c = a * t_ref / P_ref**4


def energy(P, dT, E=0.0, b=0.0, d=0.0):
    return a*dT*P**2/2 + b*P**4/4 + c*P**6/6 + d*P**8/8 - E*P


def equilibrium(dT, E=0.0, b=0.0, d=0.0):
    """Lowest stationary point with P >= 0, found among all roots."""
    roots = np.roots([d, 0, c, 0, b, 0, a*dT, -E])
    real = roots[np.abs(roots.imag) < 1e-9*(1 + np.abs(roots))].real
    real = real[real >= 0]
    return real[np.argmin(energy(real, dT, E, b, d))]


def inverse_chi(dT, b=0.0, d=0.0, h=1e-7):
    """Field change over polarization change, from displaced minima."""
    if equilibrium(dT, 0.0, b, d) > 0:
        return 2*h/(equilibrium(dT, h, b, d) - equilibrium(dT, -h, b, d))
    return h/equilibrium(dT, h, b, d)


def ratio_R(t, b=0.0, d=0.0):
    return inverse_chi(-t, b, d)/inverse_chi(t, b, d)


# Exponent, energy gain and slopes from numerical minima
P_ex = equilibrium(-t_ex)
assert np.isclose(P_ex, (a*t_ex/c)**0.25, rtol=1e-9)
temps = np.array([0.5, 2.0, 10.0, 50.0])
beta = np.polyfit(np.log(temps),
                  np.log([equilibrium(-t) for t in temps]), 1)[0]
assert abs(beta - 0.25) < 1e-8
gain = energy(0.0, -t_ex) - energy(P_ex, -t_ex)
assert np.isclose(gain, a*t_ex*P_ex**2/3, rtol=1e-9)
slope_dis = (inverse_chi(t_ex + 1) - inverse_chi(t_ex - 1))/2
slope_ord = (inverse_chi(-t_ex + 1) - inverse_chi(-t_ex - 1))/2
assert np.isclose(slope_dis, a, rtol=1e-5)
assert np.isclose(slope_ord, -4*a, rtol=1e-5)
assert abs(slope_ord/slope_dis + 4) < 1e-4


# Spin-one mean-field model (coupling = 1, fixed level splitting ln(4)/3):
# an untruncated energy whose tricritical point is at temperature 1/3.
def spin_one(tau):
    temp = (1 + tau)/3
    weight0 = np.exp(np.log(4)/3/temp)

    def moment(x):
        return 2*np.sinh(x)/(weight0 + 2*np.cosh(x))

    x = 0.0
    if tau < 0:
        x = brentq(lambda y: moment(y) - temp*y, 1e-3, 1.0, xtol=1e-15)
    m = moment(x)
    dm = 2*np.cosh(x)/(weight0 + 2*np.cosh(x)) - m**2
    return m, temp/dm - 1


spin_R = {s: spin_one(-s)[1]/spin_one(s)[1] for s in (1e-6, 1e-8)}
spin_beta = np.log(spin_one(-4e-8)[0]/spin_one(-1e-8)[0])/np.log(4)
assert abs(spin_R[1e-8] - 4) < 0.01
assert 5 < (spin_R[1e-6] - 4)/(spin_R[1e-8] - 4) < 15  # sqrt law: 10
assert abs(spin_beta - 0.25) < 2e-3

# Residual quartic and eighth-order terms
b_res = 0.1*c*P_ref**2
d_res = 0.1*c/P_ref**2
for t in (0.1, 1.0, 10.0):
    for b, d in ((b_res, 0.0), (0.0, d_res), (b_res, d_res)):
        x = equilibrium(-t, 0.0, b, d)**2
        formula = 4 - 2*b*x/(a*t) + 2*d*x**3/(a*t)
        assert np.isclose(ratio_R(t, b, d), formula, rtol=1e-4)
assert abs(ratio_R(1e-3, b_res, h=1e-11) - 2) < 0.05

# Bias field at Tc
E_bias = 1e-3  # MV/cm
P_bias = equilibrium(0.0, E_bias)
step = 1e-3*E_bias
stiff_bias = 2*step/(equilibrium(0.0, E_bias + step)
                     - equilibrium(0.0, E_bias - step))
assert np.isclose(P_bias, (E_bias/c)**0.2, rtol=1e-8)
assert np.isclose(stiff_bias, 5*c*P_bias**4, rtol=1e-5)

# Adiabatic measurement; heat capacity is at fixed P
heat_cap = 3.0  # J/(cm3 K), rough


def adiabatic_add(t):
    return (Tc - t)*a**2*equilibrium(-t)**2/heat_cap


def entropy(T, P, h=0.01):
    def total(tt):
        return -heat_cap*tt*(np.log(tt) - 1) + energy(P, tt - Tc)
    return -(total(T + h) - total(T - h))/(2*h)


T_ex = Tc - t_ex
S_ex = entropy(T_ex, P_ex)


def adiabatic_field(P):
    T = brentq(lambda tt: entropy(tt, P) - S_ex, T_ex - 1, T_ex + 1)
    return a*(T - Tc)*P + c*P**5


adiabatic_num = (adiabatic_field(P_ex + 0.05)
                 - adiabatic_field(P_ex - 0.05))/0.1
assert np.isclose(adiabatic_num, 4*a*t_ex + adiabatic_add(t_ex), rtol=2e-4)
t_equal = brentq(lambda t: adiabatic_add(t) - 4*a*t, 1e-3, 10)

# Substrate clamping: in-plane stress is eliminated at fixed strain
Q_SI, s_SI = -0.03, 6e-12    # m4/C2 and 1/Pa, rough
Q, s = Q_SI*1e-4, s_SI*1e6   # (uC/cm2)^-2 and 1/MPa


def clamped_energy(P, strain):
    result = minimize_scalar(
        lambda sig: s*sig**2 + 2*Q*sig*P**2 - 2*strain*sig)
    return -result.fun


b_film = 4*Q**2/s
X = 400.0
second = (clamped_energy(np.sqrt(2*X), -0.005)
          - 2*clamped_energy(np.sqrt(X), -0.005)
          + clamped_energy(0.0, -0.005))
assert np.isclose(4*second/(2*X**2), b_film, rtol=1e-5)
u0, dp = Q*P_ex**2, 0.5
frozen_num = (clamped_energy(P_ex + dp, u0) + clamped_energy(P_ex - dp, u0)
              - 2*clamped_energy(P_ex, u0))/dp**2
frozen_add = 8*Q**2*P_ex**2/s
assert np.isclose(frozen_num, frozen_add, rtol=1e-3)

# Gaussian fluctuations; g: gradient coefficient, eps_b: background
g, eps_b = 1e-10, 5.0  # J m3/C2 and relative permittivity, rough
kappa_SI = 1/(const.epsilon_0*eps_b)


def angular(r, kappa):
    """Average of sqrt(r + kappa u^2) - sqrt(kappa) u for 0 < u < 1."""
    if kappa == 0:
        return np.sqrt(r)
    return (r/(np.sqrt(r + kappa) + np.sqrt(kappa))/2
            + r/(2*np.sqrt(kappa))*np.arcsinh(np.sqrt(kappa/r)))


def wave_integral(kappa):
    """Direct wave-vector integral for r = g = kT = 1."""
    def inner(u):
        k = kappa*u*u
        return quad(lambda q: q*q/((1 + q*q + k)*(q*q + k))
                    if q > 0 else 0.0, 0, np.inf, limit=200)[0]
    return quad(inner, 0, 1)[0]/(2*np.pi**2)


for kappa in (0.0, 25.0):
    assert np.isclose(wave_integral(kappa), angular(1.0, kappa)/(4*np.pi),
                      rtol=1e-5)
nodes, weights = np.polynomial.hermite_e.hermegauss(8)
sigma = 1e-2
mean5 = np.sum(weights*(1 + sigma*nodes)**5)/np.sum(weights)
assert abs((mean5 - 1)/sigma**2 - 10) < 0.01


def fluctuation(t, kappa):
    """Ten times the reduction of <dP^2>, relative to P^2."""
    r = inverse_chi(-t)*SI_STIFF
    variance = const.k*(Tc - t)*angular(r, kappa)/(4*np.pi*g**1.5)
    return 10*variance/(equilibrium(-t)**2*1e-4)


assert abs(fluctuation(1, 0)/fluctuation(10, 0) - 1) < 0.03
assert fluctuation(1, kappa_SI) < 0.6*fluctuation(10, kappa_SI)

# Time scales and leakage for a plate
freq, sigma_dc = 1e4, 1e-5          # Hz and S/m, rough
thick, width = 0.5e-3, 5e-3         # m
diffusivity, sound = 5e-7, 4000.0   # m2/s and m/s, rough
thermal_time = thick**2/(np.pi**2*diffusivity)
resonance = sound/(2*width)
eps_ord = 1 + 1/(const.epsilon_0*inverse_chi(-t_ex)*SI_STIFF)
eps_dis = 1 + 1/(const.epsilon_0*inverse_chi(t_ex)*SI_STIFF)
leak = sigma_dc/(2*np.pi*freq*const.epsilon_0*eps_ord)
assert 2*np.pi*freq*thermal_time > 100 and freq < 0.1*resonance

U = "(MV/cm)/(uC/cm2)"
to_atomic_area = 1e-2*1e-20/const.e
to_VA = SI_STIFF*const.e*1e10
print(f"Input Tc: {Tc:.0f} K; Curie constant: {curie:.1e} K")
print(f"Input P: {P_ref:.0f} uC/cm2 at {t_ref:.0f} K below Tc")
print(f"a: {a:.4e} {U}/K")
print(f"c: {c:.4e} (MV/cm)/(uC/cm2)^5")
print(f"Example distance from Tc: {t_ex:.0f} K")
print(f"P below Tc: {P_ex:.3f} uC/cm2 = {P_ex*to_atomic_area:.5f} e/A^2")
for t in (1.0, 16.0):
    print(f"P at {t:.0f} K below Tc: {equilibrium(-t):.3f} uC/cm2")
print(f"Fitted polarization exponent: {beta:.6f}")
print(f"Energy gain of ordered state: {gain:.4f} J/cm3")
print(f"1/chi above Tc: {inverse_chi(t_ex):.4e} {U}")
print(f"1/chi below Tc: {inverse_chi(-t_ex):.4e} {U}")
print(f"Relative permittivity above, below: {eps_dis:.0f}, {eps_ord:.0f}")
print(f"Slope above Tc: {slope_dis:.4e} {U}/K")
print(f"Slope below Tc: {slope_ord:.4e} {U}/K")
print(f"Slope above Tc, converted: {slope_dis*to_VA:.4e} V A/(e K)")
print(f"Slope below Tc, converted: {slope_ord*to_VA:.4e} V A/(e K)")
print(f"Slope ratio, ordered/disordered: {slope_ord/slope_dis:.5f}")
for tau, value in spin_R.items():
    print(f"Spin-one model R at |T/Tc-1|={tau:.0e}: {value:.5f}")
print(f"Spin-one model exponent: {spin_beta:.5f}")
print(f"Residual b: {b_res:.3e} (MV/cm)/(uC/cm2)^3")
for t in (10.0, 0.1):
    print(f"R with residual b at {t:g} K: {ratio_R(t, b_res):.3f}")
print(f"Eighth-order d: {d_res:.3e} (MV/cm)/(uC/cm2)^7")
print(f"R with eighth-order term at 10 K: {ratio_R(t_ex, 0, d_res):.3f}")
print(f"Bias field: {E_bias*1e3:.1f} kV/cm")
print(f"P at Tc in bias field: {P_bias:.2f} uC/cm2")
print(f"Bias 1/chi at Tc, divided by a: {stiff_bias/a:.2f} K")
print(f"Input heat capacity at fixed P: {heat_cap:.1f} J/(cm3 K)")
for t in (10.0, 1.0):
    print(f"Adiabatic R at {t:.0f} K: {4 + adiabatic_add(t)/(a*t):.3f}")
print(f"Adiabatic addition equals 4at at t = {t_equal:.3f} K")
print(f"Input Q12: {Q_SI} m4/C2; s11+s12: {s_SI:.1e} 1/Pa")
print(f"Film addition to b: {b_film:.3e} (MV/cm)/(uC/cm2)^3")
print(f"Film addition / (c P_ref^2): {b_film/(c*P_ref**2):.2f}")
print(f"Clamped-film R, 10 K from its own Tc: {ratio_R(t_ex, b_film):.3f}")
print(f"Frozen-strain addition / (4at), 10 K: {frozen_add/(4*a*t_ex):.2f}")
print(f"Input g: {g:.1e} J m3/C2; background permittivity: {eps_b:.0f}")
for t in (10.0, 1.0):
    print(f"Fluctuation, short-range, {t:.0f} K: {100*fluctuation(t, 0):.1f} %")
    print(f"Fluctuation, uniaxial dipolar, {t:.0f} K: "
          f"{100*fluctuation(t, kappa_SI):.1f} %")
print(f"Plate thickness, width: {thick*1e3:.1f}, {width*1e3:.1f} mm")
print(f"Input diffusivity: {diffusivity:.1e} m2/s; sound: {sound:.0f} m/s")
print(f"Thermal relaxation time: {thermal_time*1e3:.1f} ms")
print(f"Frequency: {freq/1e3:.0f} kHz; resonance: {resonance/1e3:.0f} kHz")
print(f"Input conductivity: {sigma_dc:.1e} S/m")
print(f"Leakage loss tangent at 10 K below Tc: {leak:.4f}")
print("all good")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 98, in <module>
    assert abs(ratio_R(1e-3, b_res, h=1e-11) - 2) < 0.05
               ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
TypeError: ratio_R() got an unexpected keyword argument 'h'
```

The author's reading of the failure: The check of the small-distance limit with a fixed positive quartic term asked the helper `ratio_R` for a smaller field step `h`, but that helper took no such argument, so the program stopped there. `ratio_R` now accepts `h` and hands it on to the two inverse susceptibilities. The physics, the tested quantities and all tolerances are unchanged.

Repair:

```diff
@@ -45,6 +45,6 @@
 
 
-def ratio_R(t, b=0.0, d=0.0):
-    return inverse_chi(-t, b, d)/inverse_chi(t, b, d)
+def ratio_R(t, b=0.0, d=0.0, h=1e-7):
+    return inverse_chi(-t, b, d, h)/inverse_chi(t, b, d, h)
 
 
@@ -96,4 +96,5 @@
         formula = 4 - 2*b*x/(a*t) + 2*d*x**3/(a*t)
         assert np.isclose(ratio_R(t, b, d), formula, rtol=1e-4)
+# Close to Tc the response is large, so the field step is smaller
 assert abs(ratio_R(1e-3, b_res, h=1e-11) - 2) < 0.05
 
```

The mended program passes:

```
Input Tc: 650 K; Curie constant: 2.0e+05 K
Input P: 30 uC/cm2 at 50 K below Tc
a: 5.6470e-05 (MV/cm)/(uC/cm2)/K
c: 3.4858e-09 (MV/cm)/(uC/cm2)^5
Example distance from Tc: 10 K
P below Tc: 20.062 uC/cm2 = 0.01252 e/A^2
P at 1 K below Tc: 11.282 uC/cm2
P at 16 K below Tc: 22.564 uC/cm2
Fitted polarization exponent: 0.250000
Energy gain of ordered state: 0.0758 J/cm3
1/chi above Tc: 5.6470e-04 (MV/cm)/(uC/cm2)
1/chi below Tc: 2.2588e-03 (MV/cm)/(uC/cm2)
Relative permittivity above, below: 20001, 5001
Slope above Tc: 5.6470e-05 (MV/cm)/(uC/cm2)/K
Slope below Tc: -2.2588e-04 (MV/cm)/(uC/cm2)/K
Slope above Tc, converted: 9.0476e-04 V A/(e K)
Slope below Tc, converted: -3.6190e-03 V A/(e K)
Slope ratio, ordered/disordered: -4.00000
Spin-one model R at |T/Tc-1|=1e-06: 4.01412
Spin-one model R at |T/Tc-1|=1e-08: 4.00142
Spin-one model exponent: 0.25014
Residual b: 3.137e-07 (MV/cm)/(uC/cm2)^3
R with residual b at 10 K: 3.600
R with residual b at 0.1 K: 2.292
Eighth-order d: 3.873e-13 (MV/cm)/(uC/cm2)^7
R with eighth-order term at 10 K: 4.084
Bias field: 1.0 kV/cm
P at Tc in bias field: 12.35 uC/cm2
Bias 1/chi at Tc, divided by a: 7.17 K
Input heat capacity at fixed P: 3.0 J/(cm3 K)
Adiabatic R at 10 K: 4.485
Adiabatic R at 1 K: 5.555
Adiabatic addition equals 4at at t = 0.152 K
Input Q12: -0.03 m4/C2; s11+s12: 6.0e-12 1/Pa
Film addition to b: 6.000e-06 (MV/cm)/(uC/cm2)^3
Film addition / (c P_ref^2): 1.91
Clamped-film R, 10 K from its own Tc: 2.099
Frozen-strain addition / (4at), 10 K: 2.14
Input g: 1.0e-10 J m3/C2; background permittivity: 5
Fluctuation, short-range, 10 K: 83.0 %
Fluctuation, uniaxial dipolar, 10 K: 6.1 %
Fluctuation, short-range, 1 K: 84.2 %
Fluctuation, uniaxial dipolar, 1 K: 2.4 %
Plate thickness, width: 0.5, 5.0 mm
Input diffusivity: 5.0e-07 m2/s; sound: 4000 m/s
Thermal relaxation time: 50.7 ms
Frequency: 10 kHz; resonance: 400 kHz
Input conductivity: 1.0e-05 S/m
Leakage loss tangent at 10 K below Tc: 0.0036
all good
```
